# Oscillator Strengths of s Excitons in the Two-Dimensional Hydrogen Model: a numerical check

```python
# Result under test: in the ideal two-dimensional hydrogen model the s excitons
# have energy -Ry/(n-1/2)^2 and contact density 1/(pi a^2 (n-1/2)^3).
# The squared optical matrix element is proportional to the contact density;
# for a constant momentum matrix element p the oscillator strength carries a
# further factor 1/(photon energy), for a constant dipole matrix element a
# further factor proportional to the photon energy.
# Symbols: a = exciton Bohr radius, Ry = hbar^2/(2 mu a^2), mu = reduced mass,
# x = r/a, k in units of 1/a, energies in units of Ry unless a unit is named.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.special import (eval_laguerre, eval_genlaguerre, struve, y0, j0,
                           zeta)


def s_states(potential, size, beta=0.8, points=800):
    """Diagonalize -Laplacian + potential for s states in a fixed-exponent basis.
    Returns energies, contact densities and rms radii, lowest states first."""
    nodes, weights = np.polynomial.legendre.leggauss(points)
    t = (nodes + 1) / 2
    x_max = (4 * size + 100) / (2 * beta)
    x = x_max * t**2
    area = 2 * np.pi * x * x_max * t * weights
    rho = 2 * beta * x
    poly = np.array([eval_laguerre(j, rho) for j in range(size)])
    dpoly = np.array([-eval_genlaguerre(j - 1, 1, rho) if j > 0
                      else np.zeros_like(rho) for j in range(size)])
    decay = np.exp(-rho / 2)
    basis = decay * poly
    slope = 2 * beta * decay * (dpoly - poly / 2)
    overlap = (basis * area) @ basis.T
    hamiltonian = (slope * area) @ slope.T
    hamiltonian += (basis * area * potential(x)) @ basis.T
    energy, coef = eigh(hamiltonian, overlap)
    contact = coef.sum(axis=0)**2      # every basis function equals 1 at x = 0
    waves = coef.T @ basis
    rms = np.sqrt((waves**2 * area * x**2).sum(axis=1))
    return energy, contact, rms


# --- ideal model: numerical diagonalization against the derived law ---
count = 6
n = np.arange(1, count + 1)
nu = n - 0.5
energy_law = -1 / nu**2
contact_law = 1 / (np.pi * nu**3)
energy_num, contact_num, rms_num = s_states(lambda x: -2 / x, 80)
energy_error = np.max(np.abs(energy_num[:count] / energy_law - 1))
contact_error = np.max(np.abs(contact_num[:count] / contact_law - 1))
assert energy_error < 1e-7
assert contact_error < 1e-6
power = np.polyfit(np.log(nu), np.log(contact_num[:count]), 1)[0]
assert abs(power + 3) < 1e-5

# --- radial equation and norm, exact symbolic algebra ---
xs = sp.symbols('x', positive=True)
for level in range(1, 5):
    q = 1 / (sp.Integer(level) - sp.Rational(1, 2))
    radial = sp.exp(-q * xs) * sp.laguerre(level - 1, 2 * q * xs)
    residual = (sp.diff(radial, xs, 2) + sp.diff(radial, xs) / xs
                + (2 / xs - q**2) * radial)
    assert sp.simplify(residual * sp.exp(q * xs)) == 0
    square = sp.Poly(sp.expand(xs * sp.laguerre(level - 1, xs)**2), xs)
    norm = sum(c * sp.factorial(m[0]) for m, c in square.terms())
    assert norm == 2 * level - 1

# --- total bound strength and share of the lowest state ---
explicit = np.sum(1 / (np.arange(1, 200001) - 0.5)**3)
total = 7 * zeta(3)
assert abs(explicit - total) < 1e-9
share_1s = contact_num[0] * np.pi / total

# --- momentum amplitudes of 1s and 2s, with radial function 1 at the origin ---
def amplitude(level, k):
    s = 1 / (level - 0.5)
    if level == 1:
        return 2 * np.pi * s / (s**2 + k**2)**1.5
    return 6 * np.pi * s * (k**2 - s**2) / (s**2 + k**2)**2.5


def momentum_sum(level, factor):
    return quad(lambda k: k * amplitude(level, k) * factor(k) / (2 * np.pi),
                0, np.inf, epsabs=1e-10, limit=300)[0]


for level in (1, 2):
    s = 1 / (level - 0.5)
    for k in (0.4, 1.7):
        hankel = quad(lambda x: 2 * np.pi * x * np.exp(-s * x) * j0(k * x)
                      * eval_laguerre(level - 1, 2 * s * x),
                      0, 45 / s, limit=400)[0]
        assert abs(hankel - amplitude(level, k)) < 1e-6
sums = [momentum_sum(level, lambda k: 1.0) for level in (1, 2)]
assert max(abs(value - 1) for value in sums) < 1e-6

# --- continuity with the continuum at the gap ---
k_cont, x_start, x_end = 0.3, 1e-3, 1000.0
start = [1 - 2 * x_start + (4 - k_cont**2) / 4 * x_start**2,
         -2 + (4 - k_cont**2) / 2 * x_start]
wave = solve_ivp(lambda x, y: [y[1], -y[1] / x - (k_cont**2 + 2 / x) * y[0]],
                 (x_start, x_end), start, method='DOP853',
                 rtol=1e-9, atol=1e-12)
assert wave.success
r_end, dr_end = wave.y[:, -1]
u = np.sqrt(x_end) * r_end
du = r_end / (2 * np.sqrt(x_end)) + np.sqrt(x_end) * dr_end
q_end = np.sqrt(k_cont**2 + 2 / x_end + 1 / (4 * x_end**2))
enhancement = 2 / (np.pi * (u**2 * q_end + du**2 / q_end))
assert abs(enhancement - 2) < 1e-3
nu20 = 19.5
spacing20 = (1 / (nu20 - 1)**2 - 1 / (nu20 + 1)**2) / 2
smeared20 = (1 / (np.pi * nu20**3)) / spacing20 / (1 / (4 * np.pi))
assert abs(smeared20 - 2) < 0.02

# --- example: rough typical values, monolayer WS2 encapsulated in hBN ---
mass, kappa, gap, sheet = 0.18, 4.4, 2.2, 3.5     # m0, none, eV, nm
bohr = const.physical_constants['Bohr radius'][0] * 1e9
rydberg = const.physical_constants['Rydberg constant times hc in eV'][0]
a = bohr * kappa / mass
ry = rydberg * mass / kappa**2
photon = gap + ry * energy_law

# two-band massive Dirac model: energies in units of the gap, k in 1/a
eta = 2 * ry / gap


def dirac_factor(k):
    return (1 + 1 / np.sqrt(1 + eta * k**2)) / 2


def dirac_pair(k, angle=0.7):
    off = np.sqrt(eta) / 2 * k * np.exp(-1j * angle)
    levels, vec = np.linalg.eigh(np.array([[0.5, off], [np.conj(off), -0.5]]))
    return levels[1] - levels[0], abs(np.conj(vec[0, 1]) * vec[1, 0])


for k in (0.5, 2.0, 6.0):
    assert abs(dirac_pair(k)[1] - dirac_factor(k)) < 1e-10
curvature = (dirac_pair(0.02)[0] - 1) / 0.02**2
assert abs(curvature / (ry / gap) - 1) < 1e-3
reduction = [momentum_sum(level, dirac_factor)**2 for level in (1, 2)]

# oscillator strength per area, one valley, linear polarization, momentum form
# with constant p = m0 v from the band curvature. Its absolute values are too
# high: the dipole form in the same two-band model gives only about 0.95 (1s)
# and 0.03 (2s) nm^-2 for the ideal states.
velocity = np.sqrt(eta) / 2 * gap * const.e * a * 1e-9 / const.hbar
p_squared = (const.m_e * velocity)**2
strength = (2 * p_squared / (const.m_e * photon * const.e)
            * contact_law / a**2)
short_form = gap / (2 * mass * photon) * contact_law / a**2
assert np.allclose(strength, short_form, rtol=1e-6)

# --- sheet screening: Rytova-Keldysh potential in the same basis ---
d = sheet / kappa / a


def screened(x):
    return -np.pi / d * (struve(0, x / d) - y0(x / d))


for x in (0.3, 2.0):
    direct = -2 * quad(lambda s: np.exp(-s) / np.sqrt(x**2 + (d * s)**2),
                       0, np.inf)[0]
    assert abs(direct / screened(x) - 1) < 1e-6
e_scr, c_scr, r_scr = [v[:count] for v in s_states(screened, 80)]
e_small, c_small, _ = [v[:count] for v in s_states(screened, 60)]
shift_energy = np.max(np.abs(e_scr - e_small)) * ry * 1e3
shift_contact = np.max(np.abs(c_small / c_scr - 1))
assert shift_energy < 0.1 and shift_contact < 5e-3
nu_eff = 1 / np.sqrt(-e_scr)
cube_product = np.pi * c_scr * nu_eff**3
assert abs(cube_product[5] / cube_product[4] - 1) < 0.05

thermal = const.k * 300 / const.e * 1e3
density = 1e12                                      # per cm2
carrier_radius = 1 / np.sqrt(np.pi * density * 1e-14)
field = -e_scr * ry / (r_scr * a) * 10              # V/nm to MV/cm

print('IDEAL MODEL, diagonalization against law, n = 1 to 6')
print(f'largest relative error, energy: {energy_error:.1e}')
print(f'largest relative error, contact density: {contact_error:.1e}')
print(f'fitted power of (n-1/2): {power:.6f}')
print(f'sum of (n-1/2)^-3 over all n: {total:.4f}')
print(f'1s share of bound contact density: {100 * share_1s:.2f} %')
print(f'momentum sums / contact amplitude, 1s 2s: {sums[0]:.6f} {sums[1]:.6f}')
print(f'smeared bound strength / free step, n=20: {smeared20:.4f}')
print(f'continuum enhancement at ka=0.3: {enhancement:.4f}')
print('EXAMPLE INPUTS (rough, WS2 in hBN)')
print(f'mu = {mass} m0, kappa = {kappa}, gap = {gap} eV, sheet = {sheet} nm')
print(f'a = {a:.4f} nm, Ry = {ry * 1e3:.2f} meV')
print(f'Dirac velocity = {velocity:.3e} m/s')
print('IDEAL: n, binding meV, photon eV, contact nm^-2, constant-p f/area nm^-2')
for i in range(count):
    print(f'{n[i]}  {-energy_law[i] * ry * 1e3:.2f}  {photon[i]:.4f}  '
          f'{contact_law[i] / a**2:.5f}  {strength[i]:.5f}')
print(f'ideal contact ratio 1s/2s: {contact_num[0] / contact_num[1]:.3f}')
print(f'ideal constant-p f ratio 1s/2s: {strength[0] / strength[1]:.3f}')
print(f'ideal contact ratio 2s/3s: {contact_num[1] / contact_num[2]:.3f}')
print(f'ideal constant-p f ratio 2s/3s: {strength[1] / strength[2]:.3f}')
print('Dirac k dependence, strength kept (ideal states):')
print(f'1s {reduction[0]:.4f}, 2s {reduction[1]:.4f}')
print('SCREENED: n, binding meV, contact nm^-2, rms radius nm')
for i in range(count):
    print(f'{n[i]}  {-e_scr[i] * ry * 1e3:.2f}  {c_scr[i] / a**2:.5f}  '
          f'{r_scr[i] * a:.2f}')
print('SCREENED: n, nu_eff, pi a^2 contact nu_eff^3, field MV/cm')
for i in range(count):
    print(f'{n[i]}  {nu_eff[i]:.4f}  {cube_product[i]:.4f}  {field[i]:.4f}')
print(f'screened contact ratio 1s/2s: {c_scr[0] / c_scr[1]:.3f}')
print(f'screened contact ratio 2s/3s: {c_scr[1] / c_scr[2]:.3f}')
print(f'screened contact ratio 5s/6s: {c_scr[4] / c_scr[5]:.3f}')
print(f'ideal contact ratio 5s/6s: {contact_num[4] / contact_num[5]:.3f}')
print(f'basis 60 to 80, largest energy shift: {shift_energy:.1e} meV')
print(f'basis 60 to 80, largest contact shift: {100 * shift_contact:.1e} %')
print(f'kT at 300 K: {thermal:.2f} meV')
print(f'carrier spacing radius at {density:.0e} cm^-2: {carrier_radius:.2f} nm')
print('verified')
```

It prints:

```
IDEAL MODEL, diagonalization against law, n = 1 to 6
largest relative error, energy: 9.0e-13
largest relative error, contact density: 8.1e-10
fitted power of (n-1/2): -3.000000
sum of (n-1/2)^-3 over all n: 8.4144
1s share of bound contact density: 95.08 %
momentum sums / contact amplitude, 1s 2s: 1.000000 1.000000
smeared bound strength / free step, n=20: 1.9895
continuum enhancement at ka=0.3: 2.0000
EXAMPLE INPUTS (rough, WS2 in hBN)
mu = 0.18 m0, kappa = 4.4, gap = 2.2 eV, sheet = 3.5 nm
a = 1.2935 nm, Ry = 126.50 meV
Dirac velocity = 7.331e+05 m/s
IDEAL: n, binding meV, photon eV, contact nm^-2, constant-p f/area nm^-2
1  506.00  1.6940  1.52187  5.49014
2  56.22  2.1438  0.05637  0.16068
3  20.24  2.1798  0.01217  0.03413
4  10.33  2.1897  0.00444  0.01238
5  6.25  2.1938  0.00209  0.00582
6  4.18  2.1958  0.00114  0.00318
ideal contact ratio 1s/2s: 27.000
ideal constant-p f ratio 1s/2s: 34.169
ideal contact ratio 2s/3s: 4.630
ideal constant-p f ratio 2s/3s: 4.707
Dirac k dependence, strength kept (ideal states):
1s 0.6367, 2s 0.5737
SCREENED: n, binding meV, contact nm^-2, rms radius nm
1  176.78  0.21329  1.65
2  37.75  0.02015  7.12
3  15.86  0.00548  16.62
4  8.66  0.00221  30.20
5  5.44  0.00110  47.87
6  3.73  0.00063  69.63
SCREENED: n, nu_eff, pi a^2 contact nu_eff^3, field MV/cm
1  0.8459  0.6787  1.0727
2  1.8305  0.6497  0.0530
3  2.8245  0.6496  0.0095
4  3.8221  0.6494  0.0029
5  4.8210  0.6492  0.0011
6  5.8204  0.6491  0.0005
screened contact ratio 1s/2s: 10.585
screened contact ratio 2s/3s: 3.674
screened contact ratio 5s/6s: 1.760
ideal contact ratio 5s/6s: 1.826
basis 60 to 80, largest energy shift: 6.0e-06 meV
basis 60 to 80, largest contact shift: 1.6e-02 %
kT at 300 K: 25.85 meV
carrier spacing radius at 1e+12 cm^-2: 5.64 nm
verified
```
